# Two-Electron Nernst Response and Potential Inversion

A species takes up two electrons in succession:

$$\mathrm{O}+e^-\rightleftharpoons \mathrm{I}\quad(E_1),\qquad \mathrm{I}+e^-\rightleftharpoons \mathrm{R}\quad(E_2).$$

The letters O, I and R stand for the oxidized, intermediate and reduced forms. Their charges are left out.

**Conventions.** $E$ is the electrode potential. $E_1$ and $E_2$ are formal reduction potentials, and all three are measured against the same reference electrode. The order is called normal if $E_1>E_2$ and inverted if $E_1<E_2$. The temperature is 298.15 K, so that $RT/F$ is 25.7 mV. The logarithm $\ln$ is natural, and a decade is a factor of ten.

**Premises for Problems 1 to 5.** O, I and R share one uniform phase, either a solution or a layer bound to the electrode. Their activity coefficients are constant and are contained in $E_1$ and $E_2$. Both steps are in equilibrium with the electrode. Problem 6 replaces R by a solid metal, and Problem 7 applies the result to copper in sulfate solution.

## Problem 1: Three populations from two potentials

Find the fractions $f_O$, $f_I$ and $f_R$ as functions of $E$, and the equilibrium constant $K_c$ of the comproportionation $\mathrm{O}+\mathrm{R}\rightleftharpoons 2\,\mathrm{I}$.

### Solution

The Nernst equation for each step gives

$$\frac{f_O}{f_I}=e^{F(E-E_1)/RT},\qquad \frac{f_I}{f_R}=e^{F(E-E_2)/RT}.$$

Dividing the second ratio by the first removes $E$:

$$K_c=\frac{f_I^2}{f_O f_R}=e^{F(E_1-E_2)/RT}.$$

Normal order therefore means $K_c>1$, and inverted order means $K_c<1$.

Now introduce the midpoint, a scaled potential and the root of $K_c$:

$$E_0=\frac{E_1+E_2}{2},\qquad x=\frac{F(E-E_0)}{RT},\qquad s=\sqrt{K_c}.$$

Since $E_1=E_0+(E_1-E_2)/2$ and $E_2=E_0-(E_1-E_2)/2$, the two ratios become $f_O/f_I=e^{x}/s$ and $f_I/f_R=s\,e^{x}$. The populations thus stand in the proportion

$$f_O:f_I:f_R=e^{x}:s:e^{-x}.$$

The fractions add up to 1, so each weight is divided by the sum $Z=s+2\cosh x$. In particular,

$$f_I=\frac{s}{s+2\cosh x}.$$

## Problem 2: Where the intermediate peaks

Find the potential at which $f_I$ is largest, and its value there. Evaluate it for a separation of 200 mV in normal order, for $E_1=E_2$, and for 200 mV in inverted order.

### Solution

The numerator of $f_I$ does not depend on $E$. The denominator is smallest where $\cosh x$ is smallest, which is at $x=0$. The intermediate therefore peaks at $E=E_0$ for every $K_c$, with

$$f_I^{\max}=\frac{\sqrt{K_c}}{2+\sqrt{K_c}}.$$

At this potential $f_O=f_R$.

| $E_1-E_2$ (mV) | $K_c$ | $f_I^{\max}$ (percent) |
|---|---|---|
| +200 | 2400 | 96.1 |
| 0 | 1 | 33.3 |
| −200 | 4.16 × 10⁻⁴ | 1.01 |

Equal potentials still leave one third of the molecules in the intermediate form. As $K_c\to0$, the peak fraction tends to $\sqrt{K_c}/2$ and hence to zero.

## Problem 3: Two identical sites

A molecule has two identical sites, each of which accepts one electron with site potential $E_s$.

(a) Find $E_1-E_2$ if the sites are independent.

(b) Let the presence of both electrons change the free energy of the molecule by $w$, with $w>0$ for repulsion. Find the condition for inversion.

### Solution

(a) Let $p$ be the probability that a site holds an electron. The Nernst equation for one site is

$$\frac{1-p}{p}=e^{F(E-E_s)/RT}.$$

Independence gives $f_O=(1-p)^2$ and $f_R=p^2$. The intermediate can hold its electron on either site, so $f_I=2p(1-p)$. Hence

$$K_c=\frac{4p^2(1-p)^2}{(1-p)^2p^2}=4,\qquad E_1-E_2=\frac{RT}{F}\ln 4.$$

This separation is 35.6 mV. It comes from counting: there are two ways to add the first electron and two ways to remove either electron from R.

The separate potentials follow from $f_O/f_I=(1-p)/(2p)$ and $f_I/f_R=2(1-p)/p$:

$$E_1=E_s+\frac{RT}{F}\ln2,\qquad E_2=E_s-\frac{RT}{F}\ln2.$$

(b) The interaction multiplies the weight of R by $e^{-w/k_BT}$ and leaves the weights of O and I unchanged. Thus $K_c=4\,e^{w/k_BT}$. With $k_BT/e=RT/F$, where $e$ in this ratio is the elementary charge,

$$E_1-E_2=\frac{RT}{F}\ln4+\frac{w}{e}.$$

Inversion requires $w<-k_BT\ln4$. The two electrons must lower the free energy jointly by more than 35.6 meV per molecule, because the attraction has to overcome the counting term.

## Problem 4: Millivolts per decade

Let $\bar n$ be the mean number of electrons taken up per molecule, counted from O. Define the ratio of electrons still missing to electrons taken up,

$$Q=\frac{2-\bar n}{\bar n}.$$

Find the slope $dE/d\log_{10}Q$ at $E_0$. Compare it with the slope that belongs to the ratio $f_O/f_R$.

### Solution

The intermediate carries one electron and R carries two, so

$$\bar n=f_I+2f_R=\frac{s+2e^{-x}}{s+2\cosh x},\qquad Q=\frac{s+2e^{x}}{s+2e^{-x}}.$$

Differentiation gives

$$\frac{d\ln Q}{dx}=\frac{2e^x}{s+2e^x}+\frac{2e^{-x}}{s+2e^{-x}}.$$

At $x=0$ the sum is $4/(2+s)$. Since $dE=(RT/F)\,dx$,

$$\left.\frac{dE}{d\log_{10}Q}\right|_{E_0}=\frac{RT\ln10}{F}\;\frac{2+\sqrt{K_c}}{4}.$$

| Case | Slope at $E_0$ (mV per decade) |
|---|---|
| identical independent sites, $K_c=4$ | 59.2 |
| equal potentials, $K_c=1$ | 44.4 |
| inverted by 200 mV | 29.9 |
| limit $K_c\to0$ | 29.6 |

For $K_c=4$ the ratio simplifies to $Q=e^{x}$ at every potential. Two identical independent sites thus give the one-electron law, although the molecule takes up two electrons.

For $K_c\to0$ at fixed $x$ the ratio becomes $Q=e^{2x}$. This is the two-electron Nernst law:

$$E=E_0+\frac{RT}{2F}\ln Q.$$

The ratio of the end forms behaves differently. Problem 1 gives $f_O/f_R=e^{2x}$ for every $K_c$, so its slope is 29.6 mV per decade in normal and in inverted order. Inversion matters for $Q$, which also counts the electrons held by the intermediate. Strong inversion removes the intermediate and makes $Q$ equal to $f_O/f_R$.

The order of limits has to be kept. At any fixed $s>0$, the derivative $d\ln Q/dx$ tends to 1 as $x\to\pm\infty$. Far from $E_0$ the slope of $Q$ therefore returns to the one-electron value.

## Problem 5: One peak or two in a potential sweep

A layer holds $\Gamma$ moles of the molecule per unit area. The potential is swept at the rate $v$, slowly enough for equilibrium at each instant. Find the current density of the electron transfer, the separation $E_1-E_2$ at which one peak splits into two, and the width of the peak in the limit of strong inversion.

### Solution

The charge passed per area changes by $F\Gamma\,d\bar n$ in magnitude. The magnitude of the current density is therefore

$$|j|=\frac{F^2\Gamma |v|}{RT}\,g(x),\qquad g(x)=-\frac{d\bar n}{dx}=\frac{4+2s\cosh x}{(s+2\cosh x)^2}.$$

The area under $g$ is 2 for every $s$, because $\bar n$ runs from 2 at very negative $x$ to 0 at very positive $x$.

**Splitting.** Write $c=\cosh x\ge1$. Then

$$\frac{dg}{dc}=\frac{2\,(s^2-2sc-8)}{(s+2c)^3}.$$

At $c=1$ the bracket equals $(s-4)(s+2)$, and it decreases as $c$ grows. For $s\le4$ it is nowhere positive, so $g$ has a single maximum at $E_0$. For $s>4$ it is positive near $c=1$ and changes sign at $c=s/2-4/s$, which gives two maxima placed symmetrically about $E_0$. Two peaks require $K_c>16$, or

$$E_1-E_2>\frac{RT}{F}\ln16.$$

This threshold is 71.2 mV. A single peak is thus compatible with normal order and does not prove inversion.

**Height and width.** At the midpoint $g(0)=2/(2+s)$. The limit $s\to0$ gives

$$g(x)=\frac{1}{\cosh^2x}.$$

Its height is 1, and it falls to one half at $\cosh x=\sqrt2$. The full width at half height is

$$\Delta E_{1/2}=\frac{2RT}{F}\,\mathrm{arcosh}\sqrt2,$$

which is 45.3 mV. For identical independent sites, $s=2$ gives $g=1/(1+\cosh x)$ with height 1/2 and a width of 90.6 mV. Strong inversion doubles the height and halves the width, in agreement with the fixed area.

## Problem 6: The reduced form is a metal

Let O be an ion $\mathrm{M}^{2+}$, I the ion $\mathrm{M}^{+}$, and R the pure solid metal M, whose activity is 1. Let $u_2$ and $u_1$ be the concentrations of $\mathrm{M}^{2+}$ and $\mathrm{M}^{+}$ divided by 1 mol/L, and let $u_T=u_1+u_2$. The formal potentials refer to these quantities.

(a) Find the equilibrium potential and $u_1$ in contact with the metal.

(b) Find the slope of the potential against the total dissolved metal.

(c) A solution of total $u_T$ starts without solid metal. Its potential is lowered through equilibrium states, and metal forms as soon as equilibrium permits. Find where $u_1$ peaks.

### Solution

(a) The two Nernst equations are now

$$E=E_1+\frac{RT}{F}\ln\frac{u_2}{u_1},\qquad E=E_2+\frac{RT}{F}\ln u_1.$$

Half their sum removes $u_1$, and their difference removes $E$:

$$E=E_0+\frac{RT}{2F}\ln u_2,\qquad \frac{u_1^2}{u_2}=K_c=e^{F(E_1-E_2)/RT}.$$

The first equation has the two-electron slope in $u_2$ for every $K_c$. The second shows that the share of $\mathrm{M}^+$ depends on dilution, since $u_1/u_2=\sqrt{K_c/u_2}$. The peak fraction of Problem 2 does not carry over, because its derivation counted R as a share of the same phase.

Inserting $u_2=u_1^2/K_c$ into $u_1+u_2=u_T$ gives a quadratic equation with the positive root

$$u_1=\frac{K_c}{2}\left(\sqrt{1+\frac{4u_T}{K_c}}-1\right).$$

(b) From $u_T=u_2+\sqrt{K_cu_2}$ follows $du_T/d\ln u_2=u_2+u_1/2$. Therefore

$$\frac{dE}{d\log_{10}u_T}=\frac{RT\ln10}{F}\,\frac{u_T}{u_1+2u_2}=\frac{RT\ln10}{F}\,\frac{1}{2-u_1/u_T}.$$

The denominator $2-u_1/u_T$ is the mean charge number of the dissolved metal ions. It tends to 2 for $u_T\gg K_c$ and to 1 for $u_T\ll K_c$.

(c) Before metal forms, the first Nernst equation and the fixed total give

$$u_1=\frac{u_T}{1+e^{F(E-E_1)/RT}},$$

which rises as $E$ is lowered. Metal appears when $u_1$ reaches $e^{F(E-E_2)/RT}$. Below that potential $u_1$ equals this exponential and falls with $E$. The intermediate ion therefore peaks at the onset of deposition. There the dissolved total is still $u_T$, so the peak value is the root found in (a), and the onset potential is $E_0+(RT/2F)\ln u_2$.

## Problem 7: Copper in a sulfate plating bath

Apply Problem 6 to $\mathrm{Cu^{2+}/Cu^{+}/Cu}$ in a model plating bath. The formal potentials are assumed to be $E_1=$ 0.15 V for $\mathrm{Cu^{2+}/Cu^+}$ and $E_2=$ 0.50 V for $\mathrm{Cu^+/Cu}$, both against the standard hydrogen electrode. The sulfate medium is held the same at every copper content, so that these values stay fixed. No other redox couple takes part.

(a) Find $E_0$ and $K_c$, and state what inversion means for $\mathrm{Cu^+}$.

(b) For total dissolved copper of 0.5, 0.001 and 0.00001 mol/L in equilibrium with copper metal, find the share of $\mathrm{Cu^+}$, the potential and the slope.

(c) At the highest of these contents, the equilibrium potential drops by 1 mV. Find the relative loss of dissolved copper.

### Solution

(a) The midpoint is $E_0=$ 0.325 V. The separation $E_1-E_2$ is −350 mV, so the model couple is inverted, and $K_c$ is 1.21 × 10⁻⁶. The disproportionation

$$2\,\mathrm{Cu^+}\rightleftharpoons\mathrm{Cu^{2+}}+\mathrm{Cu}$$

has the equilibrium constant $1/K_c$, which is 8.25 × 10⁵. Whenever $u_1^2/u_2$ exceeds $K_c$, this reaction runs to the right, and $\mathrm{Cu^+}$ turns into $\mathrm{Cu^{2+}}$ and metal until the ratio equals $K_c$.

(b) The root in Problem 6(a) gives $u_1$. Then $u_2=u_T-u_1$ gives the potential, and Problem 6(b) gives the slope.

| Total Cu (mol/L) | $\mathrm{Cu^+}$ share (percent) | $E$ (V) | Slope (mV per decade) |
|---|---|---|---|
| 0.5 | 0.156 | 0.316 | 29.60 |
| 0.001 | 3.42 | 0.236 | 30.09 |
| 0.00001 | 29.3 | 0.173 | 34.65 |

The pure two-electron slope is 29.58 mV per decade. The most concentrated bath agrees with it to within one percent. In the most dilute one the slope is more than ten percent larger, because $\mathrm{Cu^+}$ makes up a larger share of the dissolved copper.

The two ions are equally concentrated at $u_1=u_2=K_c$. The total is then $2K_c$, or 2.43 × 10⁻⁶ mol/L, and the slope is 39.4 mV per decade.

By Problem 6(c), each potential in the table is also the onset of deposition for a solution of that total, and the concentration of $\mathrm{Cu^+}$ at that onset is the largest that the solution reaches in equilibrium. For the most concentrated bath this peak lies at 0.316 V instead of at $E_0$.

(c) Let $S$ be the slope from the first row, taken as constant over the small step $\Delta E$. The relative loss is

$$1-10^{-\Delta E/S},$$

which is 7.48 percent for the drop of 1 mV.

The model bath thus follows the two-electron Nernst law in its total copper content as long as $u_T\gg K_c$. Inversion makes $K_c$ smaller than 1, and the size of the inversion sets the copper content down to which the law holds.